# D3 tris-chelate donor coordinates from bond length, bite and twist

## The untwisted case

Place a metal atom at the origin and hold six donor atoms at the same distance $d$ from it. Three chelating ligands each supply two donors. Suppose first that the upper donor of every ligand lies directly above its lower donor, so that the six donors form a trigonal prism.

The angle between the two metal–donor bonds of one ligand is the bite angle $\beta$. The horizontal midplane cuts this angle in half, so the upper donor stands at an elevation $\beta/2$ above the plane. Its polar angle $\theta$, measured from the vertical threefold axis, is therefore

$$
\theta=90^\circ-\frac{\beta}{2},\qquad \sin\theta=\cos\frac{\beta}{2}.
$$

Now turn the upper triangle of donors relative to the lower one. If $\theta$ stayed fixed, linked donors would move apart and the bite angle would grow. To keep $\beta$, the polar angle must change with the twist. Finding it is the one nontrivial step in the construction.

## Conventions and coordinates

The threefold axis $C_3$ is $z$. The trigonal twist $\varphi$ is the azimuth of an upper donor minus that of the lower donor in the same chelate. It is signed, and azimuths increase counterclockwise when seen from positive $z$. With $k=0,1,2$ labelling the chelates, the upper and lower donors are

$$
\mathbf r_{k,\pm}=d
\begin{pmatrix}
\sin\theta\cos(120^\circ k\pm\varphi/2)\\
\sin\theta\sin(120^\circ k\pm\varphi/2)\\
\pm\cos\theta
\end{pmatrix}.
$$

A rotation by $120^\circ$ about $z$ sends chelate $k$ to chelate $k+1$, counted modulo 3. A half-turn about $x$ changes $(x,y,z)$ to $(x,-y,-z)$. It sends the upper donor at azimuth $120^\circ k+\varphi/2$ to a lower donor at $-120^\circ k-\varphi/2$, which belongs to chelate $-k$. The first chelate thus exchanges its ends, and the other two chelates exchange places. These rotations generate the group $D_3$.

The construction assumes equal bonds, equal bites and equivalent ligand ends. It places donors only, not the ligand backbone.

## Solving for the polar angle

Two linked donors differ in azimuth by $\varphi$ and have opposite heights. Dividing their scalar product by $d^2$ gives

$$
\cos\beta=\sin^2\theta\cos\varphi-\cos^2\theta .
$$

Replace $\cos^2\theta$ by $1-\sin^2\theta$ and collect terms:

$$
\cos\beta=\sin^2\theta\,(1+\cos\varphi)-1,
\qquad
\sin^2\theta=\frac{1+\cos\beta}{1+\cos\varphi}.
$$

Since $1+\cos a=2\cos^2(a/2)$, the factors of two cancel. For $|\varphi|<180^\circ$ and $0<\beta<180^\circ$ all the remaining factors are positive, so the positive square root is

$$
\boxed{\sin\theta=\frac{\cos(\beta/2)}{\cos(\varphi/2)}} .
$$

**Existence.** At fixed $\varphi$, let $\sin^2\theta$ rise from 0 to 1. Then $\cos\beta$ rises steadily from $-1$ to $\cos\varphi$, and the bite falls from $180^\circ$ to $|\varphi|$. Hence there is one solution with $0<\theta<90^\circ$ when

$$
|\varphi|<\beta<180^\circ .
$$

No choice of polar angle can make the bite smaller than the twist. At $\beta=|\varphi|$ all donors lie in one plane.

**The second root.** The sine is the same for $180^\circ-\theta$. That root reverses every $z$ coordinate and so produces the mirror image. Choosing $\theta<90^\circ$ leaves the handedness to the sign of $\varphi$.

## The chelate as a tilted edge

A second view gives the same result and shows what the twist does to a ligand. The midpoint of chelate 0 lies on the $x$ axis at distance $d\cos(\beta/2)$. Half of its donor–donor edge has length $d\sin(\beta/2)$. Let this edge tilt by $\omega$ from $z$ towards $y$. Comparing the upper donor's components with the earlier coordinates gives

$$
\begin{aligned}
\sin\theta\cos(\varphi/2)&=\cos(\beta/2),\\
\sin\theta\sin(\varphi/2)&=\sin(\beta/2)\sin\omega,\\
\cos\theta&=\sin(\beta/2)\cos\omega .
\end{aligned}
$$

The first line is the boxed formula. Dividing the second by the first gives

$$
\tan(\varphi/2)=\tan(\beta/2)\sin\omega .
$$

The condition $|\varphi|<\beta$ now says that the edge has not been tilted down into the horizontal plane.

For $\varphi>0$ the chelate rises as it turns counterclockwise, so it is right-handed about $C_3$. The label Δ or Λ is defined by a pair of chelate edges regarded as skew lines. For line directions $\mathbf u_0,\mathbf u_1$ and separation $\mathbf p$ from line 0 to line 1, the pair is right-handed when

$$
-\big[(\mathbf u_0\times\mathbf u_1)\cdot\mathbf p\big](\mathbf u_0\cdot\mathbf u_1)>0 .
$$

Take $\mathbf u_0=(0,\sin\omega,\cos\omega)$, rotate it by $120^\circ$ to get $\mathbf u_1$, and let $\mathbf p$ join the two edge midpoints. With $a=d\cos(\beta/2)$, direct multiplication gives

$$
(\mathbf u_0\times\mathbf u_1)\cdot\mathbf p=-3a\sin\omega\cos\omega,
\qquad
\mathbf u_0\cdot\mathbf u_1=\cos^2\omega-\tfrac12\sin^2\omega .
$$

Thus positive $\varphi$ gives Δ and negative $\varphi$ gives Λ as long as $\tan^2\omega<2$, or $\sin^2\omega<2/3$. In terms of the inputs this is

$$
\tan(|\varphi|/2)<\sqrt{2/3}\,\tan(\beta/2).
$$

The regular octahedron and the example below satisfy it. For more strongly tilted edges, the sense about $C_3$ should be reported instead of inferring the label from the sign of $\varphi$.

## A stable formula and the algorithm

Near the planar limit $\sin\theta$ is close to one, where an inverse sine loses digits. The cosine can be found without subtracting two nearly equal squares. From the boxed formula,

$$
\cos^2\theta
=\frac{\cos^2(\varphi/2)-\cos^2(\beta/2)}{\cos^2(\varphi/2)}
=\frac{\cos\varphi-\cos\beta}{2\cos^2(\varphi/2)} .
$$

The identity $\cos\varphi-\cos\beta=2\sin[(\beta+\varphi)/2]\sin[(\beta-\varphi)/2]$ then yields

$$
\cos\theta=
\frac{\sqrt{\sin[(\beta+\varphi)/2]\,\sin[(\beta-\varphi)/2]}}
{\cos(\varphi/2)} .
$$

Sine and cosine share the positive denominator $\cos(\varphi/2)$, which cancels in a two-argument arctangent.

```
function TRIS_CHELATE(d, beta, phi):     # angles in radians
    require d > 0 and abs(phi) < beta < pi
    s = cos(beta/2)
    c = sqrt(sin((beta+phi)/2) * sin((beta-phi)/2))
    theta = atan2(s, c)
    for k in 0, 1, 2:
        for sign in +1, -1:
            a = 2*pi*k/3 + sign*phi/2
            donor[k, sign] = d * (sin(theta)*cos(a),
                                  sin(theta)*sin(a),
                                  sign*cos(theta))
    return theta, donor
```

The cost is a fixed number of elementary functions and 18 stored coordinates. There is no iteration, and a scan over $N$ geometries costs a time proportional to $N$.

To see the size of the error avoided, put $\theta=90^\circ-\varepsilon$, with $\varepsilon$ in radians. Then $\sin\theta\approx1-\varepsilon^2/2$, and an error $\eta$ in the sine becomes an angular error of about $\eta/\varepsilon$. For a small gap $\beta-\varphi$ with $\varphi>0$, the cosine formula gives $\varepsilon^2\approx(\beta-\varphi)\tan(\varphi/2)$, so the error grows as the inverse square root of the gap.

At $\varphi=50^\circ$, for 20 gaps between $10^{-12}$ and $10^{-10}$ rad, the largest error relative to a 50-digit evaluation was $1.4\times10^{-10}$ rad with the inverse sine and $1.1\times10^{-16}$ rad with the stable formula. The stable formula cannot repair rounding already present in $\beta$ and $\varphi$.

## Recovering the regular octahedron

At $\beta=90^\circ$ and $\varphi=60^\circ$,

$$
\sin^2\theta=\frac{1+0}{1+1/2}=\frac23,
\qquad \theta=54.74^\circ .
$$

To confirm that this is an octahedron, all fifteen donor–metal–donor angles are needed. Three are bites. Six lie within the upper or lower triangle, where azimuths differ by $120^\circ$:

$$
\cos\alpha=\cos^2\theta-\tfrac12\sin^2\theta
=1-\tfrac32\sin^2\theta .
$$

The other six join unlinked donors in opposite triangles, three for each sign in

$$
\cos\gamma_\pm=\sin^2\theta\cos(120^\circ\pm\varphi)-\cos^2\theta .
$$

For $\sin^2\theta=2/3$ and $\varphi=60^\circ$ these give

$$
\cos\alpha=0,\qquad
\cos\gamma_-=\tfrac23\cdot\tfrac12-\tfrac13=0,\qquad
\cos\gamma_+=-\tfrac23-\tfrac13=-1 .
$$

With the three bites there are $3+6+3=12$ right angles and three straight angles, as a regular octahedron requires.

The converse also holds. In a regular octahedron every such angle is $90^\circ$ or $180^\circ$. Since $\cos\alpha\geq-1/2$, the angle within a triangle cannot be $180^\circ$. It must be $90^\circ$, which fixes $\sin^2\theta=2/3$. For linked donors this leaves

$$
\cos\beta=\tfrac23\cos\varphi-\tfrac13 .
$$

A straight bite is excluded, so $\cos\beta=0$ and $\cos\varphi=1/2$. Within the admissible range the octahedron therefore occurs only at $\beta=90^\circ$, $|\varphi|=60^\circ$. The two signs give the same set of donor positions up to a rotation, but opposite arrangements of the chelate links.

## Sensitivity to the inputs

Take the logarithm of the boxed formula and differentiate:

$$
\cot\theta\,d\theta
=-\tfrac12\tan(\beta/2)\,d\beta+\tfrac12\tan(\varphi/2)\,d\varphi .
$$

Multiplication by $\tan\theta$ gives

$$
d\theta=\tfrac12\tan\theta
\left[\tan(\varphi/2)\,d\varphi-\tan(\beta/2)\,d\beta\right].
$$

A larger twist magnitude $|\varphi|$ at fixed bite moves the donors towards the midplane. A larger bite at fixed twist moves them towards the axis. For nonzero twist, both coefficients diverge as $\theta\to90^\circ$. This belongs to the geometry and remains in exact arithmetic.

## Example: an indium oxide precursor

Consider a molecule like tris(acetylacetonato)indium, with six oxygen donors. The rough typical inputs are $d=0.213$ nm, $\beta=87^\circ$ and $\varphi=54^\circ$. The polar angle follows from

$$
\sin\theta=\frac{\cos43.5^\circ}{\cos27^\circ}
=\frac{0.725374}{0.891007}=0.814107,
\qquad \theta=54.50^\circ .
$$

The coordinates in nm, with enough digits to compare an implementation, are:

| Donor | $x$ | $y$ | $z$ |
|---|---:|---:|---:|
| 0 upper | 0.1545 | 0.0787 | 0.1237 |
| 0 lower | 0.1545 | −0.0787 | −0.1237 |
| 1 upper | −0.1454 | 0.0944 | 0.1237 |
| 1 lower | −0.0091 | 0.1732 | −0.1237 |
| 2 upper | −0.0091 | −0.1732 | 0.1237 |
| 2 lower | −0.1454 | −0.0944 | −0.1237 |

The linked donor distance is $2\sqrt{0.0787^2+0.1237^2}\approx0.293$ nm. The angles within a triangle are $89.7^\circ$, the unlinked cis angles between triangles are $93.9^\circ$, and the trans angles are $175.1^\circ$.

The polar angle differs from the octahedral value by only $0.24^\circ$, although the bite differs by $3^\circ$ and the twist by $6^\circ$. The sensitivities explain this. Going from the example to the octahedron, the twist contributes about $6^\circ\times0.357=2.1^\circ$ and the bite about $3^\circ\times(-0.665)=-2.0^\circ$. They nearly cancel; the rest of the difference comes from curvature beyond this linear estimate. A nearly octahedral polar angle is therefore not evidence of an octahedron.

The twist is an input here. A simple model for judging it gives every pair of donors a repulsion energy proportional to the inverse sixth power of their distance, with bond length and bite fixed. The energy minimum lies at $47.6^\circ$, $56.3^\circ$ and $60.0^\circ$ for bites of $80^\circ$, $87^\circ$ and $90^\circ$. Using $56.3^\circ$ instead of $54^\circ$ would raise the example's polar angle to $55.3^\circ$. The model omits ligand electronic structure and backbone strain.

## What a real molecule adds

The inputs are meant to resemble the real indium complex roughly; they are not a structure determination. Real molecules break the assumption of a rigid frame. At an assumed source temperature of 430 K, the two rough estimates below, the first of which counts the inertia of the donors alone, each move the polar angle by about $2^\circ$. Its distance from the octahedral value is only $0.24^\circ$.

For twisting at fixed $d$ and $\beta$, each donor moves by $d\,(d\theta/d\varphi)$ in the polar direction and by $(d/2)\sin\theta$ in azimuth, per radian of twist. With oxygen mass $m$, the donor inertia is

$$
I=6md^2\left[\frac{\sin^2\theta}{4}+
\left(\frac{d\theta}{d\varphi}\right)^2\right]
=1.28\ \mathrm{u\,nm^2}.
$$

In a harmonic mode of angular frequency $\Omega$, half the mean energy is potential energy:

$$
\tfrac12I\Omega^2\sigma_\varphi^2
=\frac{\hbar\Omega}{4}\coth\frac{\hbar\Omega}{2k_BT},
\qquad
\sigma_\varphi^2=\frac{\hbar}{2I\Omega}
\coth\frac{\hbar\Omega}{2k_BT}.
$$

A rough wavenumber of 80 cm$^{-1}$ gives an rms twist of $6.4^\circ$, and hence about $6.4^\circ\times0.357=2.3^\circ$ in $\theta$. The ligand backbone can add more inertia than the donors themselves have, so within this harmonic model and at this wavenumber these can be considerable overestimates. Averaging over the same twist distribution raises the mean polar angle by $0.26^\circ$, to $54.76^\circ$. This happens to lie close to the octahedral value, although the mean twist is still $54^\circ$.

For bond stretching, treat a single In–O bond as a harmonic oscillator. The same variance formula applies, with $I$ replaced by the reduced mass $m_{\rm O}m_{\rm In}/(m_{\rm O}+m_{\rm In})=14.0$ u. A rough wavenumber of 450 cm$^{-1}$ then gives an rms displacement of 0.0065 nm. Suppose both bonds of each chelate lengthen by this amount while the ligand keeps its donor distance $b=2d\sin(\beta/2)$. The new bite is

$$
\beta'=2\arcsin\frac{0.2932}{2(0.2130+0.0065)}\approx83.8^\circ ,
$$

and at fixed twist the polar angle becomes $56.6^\circ$. This is a sizing case, not a calculated normal mode. Crystal packing, unequal bonds, anharmonicity and mode coupling are not included.

## Failure modes

- **Twist not smaller than bite.** Reject the input. Clamping an inverse-sine argument to one would silently return a planar structure with the wrong bite. At $\beta=|\varphi|>0$ the formula correctly gives the planar limit $\theta=90^\circ$, but the sensitivities diverge there. The algorithm above excludes this case.
- **Wrong donor pairing.** The twist must connect donors of the same ligand. Using the nearest donor in the other triangle can select a different angle.
- **Unlinked donors too close.** Admissible inputs need not be chemically reasonable. At $\varphi=120^\circ$ and $\beta=125^\circ$, for example, unlinked donors lie directly above one another at a distance of only $0.77d$. Large bites can also crowd the donors within each triangle, even without a twist. Inspect the smallest donor distance in every scan.
- **Rigid ligand in a bond-length scan.** If the ligand fixes $b$ rather than $\beta$, recompute $\beta=2\arcsin[b/(2d)]$ at every $d$. This requires $b<2d$.
- **Lower symmetry.** Unequal ligand ends, unequal bonds or different ligands need more parameters. A simple alkoxide bound through one oxygen has no bite angle, so this construction does not apply to it.

The remaining digits are in the numerical output.

## Calculated quantities

```
Input bond length: 0.213 nm
Input bite angle: 87.0 deg
Input trigonal twist: 54.0 deg
cos(bite/2): 0.725374 (dimensionless)
cos(twist/2): 0.891007 (dimensionless)
sin(polar angle): 0.814107 (dimensionless)
Polar angle: 54.4991 deg
Chelate 0 upper donor x, y, z: 0.154505, 0.078724, 0.123692 nm
Chelate 0 lower donor x, y, z: 0.154505, -0.078724, -0.123692 nm
Chelate 1 upper donor x, y, z: -0.145429, 0.094443, 0.123692 nm
Chelate 1 lower donor x, y, z: -0.009075, 0.173167, -0.123692 nm
Chelate 2 upper donor x, y, z: -0.009075, -0.173167, 0.123692 nm
Chelate 2 lower donor x, y, z: -0.145429, -0.094443, -0.123692 nm
Linked donor distance: 0.29324 nm
Distance between triangle planes: 0.24738 nm
Angle within a triangle: 89.665 deg
Unlinked cis angle between triangles: 93.879 deg
Trans angle: 175.116 deg
Octahedron polar angle at 90 and 60 deg: 54.7356 deg
Octahedron sin squared of polar angle: 0.666667 (dimensionless)
Octahedron right angles: 12 (count)
Octahedron straight angles: 3 (count)
Octahedron cis donor distance: 0.30123 nm
Polar angle change per degree of twist: 0.3572 deg/deg
Polar angle change per degree of bite: -0.6652 deg/deg
Largest stable-formula error near planar limit: 1.1e-16 rad
Largest arcsin error near planar limit: 1.4e-10 rad
Repulsion-model twist at 80 deg bite: 47.62 deg
Repulsion-model twist at example bite: 56.26 deg
Repulsion-model twist at 90 deg bite: 60.00 deg
Polar angle at repulsion-model twist: 55.338 deg
Input source temperature: 430 K
Input rough twist wavenumber: 80 cm^-1
Input rough stretch wavenumber: 450 cm^-1
Input oxygen and indium masses: 15.999, 114.82 u
Donor-only twist inertia: 1.2772 u nm^2
Thermal rms twist, donor-only inertia: 6.38 deg
Thermal mean polar angle: 54.761 deg
Thermal shift of mean polar angle: 0.262 deg
Thermal rms bond stretch: 0.00647 nm
Bite after rms stretch with rigid ligand: 83.83 deg
Polar angle after that stretch: 56.63 deg
```
